# Bounds on the thermodynamic level of a bistable defect

## What fails without the bounds

A defect that changes configuration when it captures an electron has several numbers that can be called its +/0 level. In the model worked out below, relaxing both charge states in the configuration of the positive state gives 5.33 eV above the valence band edge. Using the configuration of the neutral state gives 3.44 eV. The level at which the equilibrium charge changes is 3.74 eV.

With the Fermi level at 4.5 eV, the first number predicts a positive defect, although the equilibrium defect is neutral. With the Fermi level at 3.6 eV, the second predicts a neutral defect, although the equilibrium defect is positive. The bounds derived here show on which side each number errs and express the size of each error as an energy difference between the two configurations in one charge state. They also expose some searches that have missed a ground configuration.

## Definitions and assumptions

Let $q$ be the charge before capture and $q-1$ the charge after it. The nuclear positions are $R$. The adiabatic total energies are $E(R)$ for charge $q$ and $E'(R)$ for charge $q-1$, with the same atoms in both. If $E_q^{\rm tot}$ is the total energy on the absolute scale of the band structure and $E_V$ is the valence band edge, then

$$E=E_q^{\rm tot}+qE_V,\qquad E'=E_{q-1}^{\rm tot}+(q-1)E_V .$$

The Fermi level $E_F$ is counted from $E_V$.

Let $R_A$ be a global minimum of $E$, and $R_B$ a global minimum of $E'$. Both minima are assumed to be attained. No curvature, smoothness or single reaction coordinate is assumed.

Apart from terms common to both charges (bulk energy and atomic chemical potentials), the formation energies are $E(R_A)+qE_F$ and $E'(R_B)+(q-1)E_F$. They are equal when

$$E(R_A)+qE_F=E'(R_B)+(q-1)E_F .$$

Subtracting $E(R_A)+(q-1)E_F$ from both sides gives the thermodynamic level

$$\varepsilon=E'(R_B)-E(R_A).$$

For $E_F>\varepsilon$ the state that has captured the electron is the stable one.

"Fixed configuration" can mean two things. In a **vertical level** the nuclei do not move:

$$v_A=E'(R_A)-E(R_A),\qquad v_B=E'(R_B)-E(R_B).$$

In a **relaxed level** each charge state relaxes, but stays in one region of configuration space. Cut that space into regions $A$ and $B$, containing $R_A$ and $R_B$ respectively, and use the same cut for both charges. With $E_c=\min_{R\in c}E(R)$ and $E'_c=\min_{R\in c}E'(R)$,

$$\varepsilon_c=E'_c-E_c,\qquad c=A,B.$$

## Proof of the bounds

Subtract the thermodynamic level from the vertical level at $A$. The term $-E(R_A)$ occurs in both and cancels:

$$v_A-\varepsilon=E'(R_A)-E'(R_B)\equiv r_{\rm cap}\ge 0 .$$

The inequality holds because $R_B$ minimizes $E'$. The difference $r_{\rm cap}$ is the energy released by relaxation after vertical capture.

Now subtract the vertical level at $B$. This time $E'(R_B)$ cancels:

$$\varepsilon-v_B=-E(R_A)+E(R_B)\equiv r_{\rm em}\ge 0 ,$$

because $R_A$ minimizes $E$. This is the energy released after vertical emission. Therefore

$$v_B\le\varepsilon\le v_A,\qquad v_A-v_B=r_{\rm cap}+r_{\rm em}.$$

The relaxed levels fit inside these bounds. Since $R_A$ is the global minimum of $E$ and lies in region $A$, $E_A=E(R_A)$. Likewise $E'_B=E'(R_B)$. Hence

$$v_A-\varepsilon_A=E'(R_A)-E'_A\ge0,\qquad \varepsilon_A-\varepsilon=E'_A-E'_B\ge0,$$

$$\varepsilon-\varepsilon_B=E_B-E_A\ge0,\qquad \varepsilon_B-v_B=E(R_B)-E_B\ge0 .$$

Each sign follows from a minimum being no higher than another value over which it was taken. Together,

$$\boxed{v_B\le\varepsilon_B\le\varepsilon\le\varepsilon_A\le v_A.}$$

The thermodynamic level is strictly between the relaxed levels when the lowest energies of the two regions differ in each charge state. If they coincide in one charge state, $\varepsilon$ equals one of the relaxed levels.

If $n$ electrons are captured together, the crossing condition gives $n\varepsilon=E'(R_B)-E(R_A)$. Dividing all the energy differences by the positive number $n$ leaves the order unchanged.

## Where the level lies inside the bounds

The fractional position measured from the lower vertical level is

$$f=\frac{\varepsilon-v_B}{v_A-v_B}=\frac{r_{\rm em}}{r_{\rm em}+r_{\rm cap}} .$$

For two parabolas in one coordinate, with curvatures $k$ before and $k'$ after capture and minima a distance $d$ apart, $r_{\rm em}=kd^2/2$ and $r_{\rm cap}=k'd^2/2$. Then $f=k/(k+k')$, which is one half if the curvatures are equal. General surfaces fix no such value, so the midpoint of the vertical levels is an estimate for harmonic surfaces of equal curvature, not a consequence of the bounds.

The freedom is visible in 300 random pairs of rugged two-dimensional surfaces, each a sum of eight cosines on a grid of 24 by 24 points. The level was located by following the charge of the most stable state as $E_F$ changed. The vertical bounds held in every pair, and the full chain of five levels held in the 146 pairs whose ground configurations lay in different halves of the grid. The fraction $f$ ran from 0.139 to a value that rounds to 1.000. At the upper end $r_{\rm cap}$ is negligible beside $r_{\rm em}$, which the weak inequality allows.

## When the configuration does not change

Suppose region $A$ holds the ground configuration in both charge states. Then $\varepsilon=E'_A-E_A=\varepsilon_A$. The cross difference $X=E'_B-E_A$ is no longer the thermodynamic level, and

$$X-\varepsilon_A=E'_B-E'_A\ge0,\qquad X-\varepsilon_B=E_B-E_A\ge0 .$$

It lies above both relaxed levels, or equals one of them in a degenerate case.

For example, adding a tilt of $x/a$ eV to the neutral surface of the model below makes $A$ the ground configuration in both charges. The relaxed levels are then 4.469 and 4.569 eV, while $X=4.869$ eV. The true level is 4.469 eV, so using $X$ would place it 0.400 eV too high.

For an implementation this gives a one-sided diagnostic. If a computed $\varepsilon$ falls outside the vertical bounds calculated from the same energies, either $r_{\rm cap}$ or $r_{\rm em}$ is negative, and at least one assumed ground configuration is not a global minimum. A value inside the bounds does not prove that the search was complete.

Two further conditions need care:

- **No barrier.** The vertical bounds need none. The relaxed level $\varepsilon_c$ is still defined by the cut, but if the minimum of a region falls on the cut, it describes no metastable configuration and depends on where the cut was placed.
- **A vertical level above the conduction band edge $E_C$.** Here $E_C$, like $E_F$, is counted from $E_V$. The localized state at $R_A$ is then not the electronic ground state, because the electron can go to the band. The ground surface is the lower of $E'(R)$ and $E(R)+E_C$. If $\varepsilon<E_C$, its global minimum is still $E'(R_B)$, since $E(R_A)+E_C>E'(R_B)$. The bounds survive with $v_A$ replaced by $E_C$. The same surface must be used in all terms.

## Finite temperature and quantum nuclei

For classical nuclei define $Z_c=\int_c e^{-E/kT}dR$, and $Z'_c$ in the same way from $E'$. Momentum factors are common to both charges and cancel. The ratio of the probabilities of charges $q-1$ and $q$ is $e^{E_F/kT}Z'/Z$, where $Z=Z_A+Z_B$ and $Z'=Z'_A+Z'_B$. Equal probabilities therefore define $\varepsilon(T)=-kT\ln(Z'/Z)$. With $\varepsilon_c(T)=-kT\ln(Z'_c/Z_c)$ and $w_c=Z_c/Z$,

$$e^{-\varepsilon(T)/kT}=\frac{Z'_A+Z'_B}{Z}=\sum_c\frac{Z_c}{Z}\frac{Z'_c}{Z_c}=\sum_c w_c\,e^{-\varepsilon_c(T)/kT}.$$

The weights are positive and add to one, so the left side lies between the two exponentials. The exponential is monotonic, so $\varepsilon(T)$ lies between $\varepsilon_A(T)$ and $\varepsilon_B(T)$. This holds whether or not the ground configuration changes, provided both configurations are in equilibrium.

Quantum nuclei need no division into regions. Let $H=K+E(R)$ and $H'=K+E'(R)$, with the same kinetic energy $K$, and let $\psi$ and $\psi'$ be their normalized ground states with energies $\mathcal E$ and $\mathcal E'$. Using each state as a trial state for the other Hamiltonian gives

$$\mathcal E'\le\langle\psi|H'|\psi\rangle=\mathcal E+\langle\psi|E'-E|\psi\rangle,$$

$$\mathcal E\le\langle\psi'|H|\psi'\rangle=\mathcal E'-\langle\psi'|E'-E|\psi'\rangle .$$

Rearranging both,

$$\langle\psi'|E'-E|\psi'\rangle\le\mathcal E'-\mathcal E\le\langle\psi|E'-E|\psi\rangle .$$

The vertical gaps at two points have become averages over two nuclear ground states. The kinetic energy cancels, so zero-point motion is included without a harmonic approximation.

## Worked example

The model has one coordinate $x$, with $s=x/a$, $a=0.08$ nm and $|x|\le0.16$ nm. In eV, the positive and neutral surfaces are

$$E=0.8(s^2-1)^2+0.15s,$$

$$E'=4.5+\left[(s-0.1)^2-1\right]^2-0.8s .$$

The cut is at $x=0$. The positive ground configuration is at $x_A=-0.0818$ nm and the neutral one at $x_B=0.0950$ nm. The energies there are

$$E(x_A)=-0.1517,\quad E(x_B)=0.3136,\quad E'(x_A)=5.3859,\quad E'(x_B)=3.5834\ \text{eV}.$$

The three levels follow by subtraction:

$$\varepsilon=3.5834+0.1517=3.7351\ \text{eV},$$

$$v_A=5.3859+0.1517=5.5376\ \text{eV},\qquad v_B=3.5834-0.3136=3.2698\ \text{eV}.$$

The last digit of $v_B$ reflects rounding of the inputs; with unrounded inputs the result is 3.2697 eV. With the relaxed levels, the chain reads

$$3.270<3.435<3.735<5.327<5.538\ \text{eV}.$$

Integrating the forces between the two configurations gives $r_{\rm cap}=1.803$ eV and $r_{\rm em}=0.465$ eV. These agree with $v_A-\varepsilon$ and $\varepsilon-v_B$. Thus $f=0.465/(0.465+1.803)=0.205$. The midpoint of the vertical levels is 4.404 eV, which is 0.67 eV above the thermodynamic level.

At 400 K, $kT=34.5$ meV. The classical relaxed levels are 3.445 and 5.322 eV, and region $B$ holds a fraction $w_B=1.79\times10^{-4}$ of the positive state. The term from $A$ in the weighted average is negligible because its level is much higher, so

$$\varepsilon(T)\simeq\varepsilon_B(T)-kT\ln w_B=3.4447+0.03447\times8.628=3.742\ \text{eV}.$$

The rare configuration $B$ dominates this average because its exponential factor is far larger. The half-occupancy Fermi level found directly from the two full partition functions is also 3.742 eV.

For a moving mass of 28 u, diagonalization gives a zero-temperature level of 3.7395 eV. It lies between the averaged gaps 3.2748 and 5.5356 eV, as the quantum bounds require.

## Effects outside the static model

**Nuclear motion and spin.** Zero-point motion raises the level by 4.4 meV. Classical thermal motion at 400 K raises it by 7.0 meV, and the full quantum result at that temperature is within about 1 meV of the classical one. If the positive state is a spin doublet and the neutral state a singlet, $Z$ is doubled. The half-occupancy level then rises by $kT\ln2=23.9$ meV.

**Equilibration.** After emission in configuration $B$, the positive defect must cross 0.655 eV to reach $A$. After capture in $A$, the neutral defect must cross 0.327 eV to reach $B$. Harmonic attempt frequencies multiplied by Boltzmann factors give hopping times of about 20 µs and 1.5 ns at 400 K. Carrier capture and emission times are not included.

If the charge is exchanged quickly while the defect stays relaxed in one region, the relevant level is $\varepsilon_A$ or $\varepsilon_B$, not $\varepsilon$. From the lowest vibrational level of the starting well, the tunnelling exponents are 167 and 75, against thermal exponents of 19.0 and 9.5. Direct tunnelling from that level is therefore negligible here; thermally assisted tunnelling near the barrier top was not estimated.

**Comparison with a gate oxide.** The parameters are illustrative: a gap of 9 eV, roughly that of silica, and a displacement of 0.177 nm between the two configurations. They do not describe an oxygen vacancy or any other particular defect. Real silica is amorphous, so levels and barriers vary from site to site, and many atoms move. A working device also breaks the assumption of zero field. A field of 5 MV/cm, high but relevant to thin oxides, shifts the level by 0.50 eV relative to an electron reservoir 1 nm from the point $x=0$ along the field. This shift is common to all five levels. If a full charge $+e$ moves with the coordinate, its displacement from $x=0$ adds a shift that depends on the configuration. For $\varepsilon$ the positive charge sits at $x_A$, and the added shift has the size $0.5\ \text{V/nm}\times0.0818\ \text{nm}\times e=0.041$ eV. For $v_B$ it sits at $x_B$, and the added shift is 0.048 eV in the opposite direction. With the common shift left out, the level becomes 3.694 or 3.776 eV for the two field directions. The bounds still apply when all energies are taken from the tilted surfaces.

**Supercell energies.** The model surfaces describe an isolated defect. Had they come from an uncorrected cubic cell of edge $L=1.5$ nm, the leading image correction to add to a singly charged state would be

$$\Delta E=\frac{\alpha e^2}{8\pi\epsilon_0\epsilon_rL},\qquad \alpha=2.8373 .$$

It is 0.349 eV with full screening ($\epsilon_r=3.9$, rough) and 0.649 eV with electronic screening alone ($\epsilon_r=2.1$, rough). The first applies to the relaxed positive state at $R_A$. The second applies to the positive state at $R_B$, where the ions have relaxed around a neutral defect. The corrected $\varepsilon$ would be $3.735-0.349=3.386$ eV and the corrected $v_B$ would be $3.270-0.649=2.621$ eV. Their separation would grow from 0.465 to 0.765 eV.

A correction common to both configurations shifts the levels without changing their order. One that depends on configuration can change which configuration is lowest, so the minima must be identified after correction. The level $v_A$ needs a further term, not sized here: the neutral final state still sits in the ionic polarization left by the positive charge.

The numerical output gives many of these values with more digits.

## Computed values

```
Half distance a: 0.08 nm
Moving mass: 28 u
Temperature: 400 K
Gap, rough: 9.0 eV
Position of A (+ ground): -0.0818 nm
Position of B (0 ground): 0.0950 nm
E_plus at A: -0.1517 eV
E_plus at B: 0.3136 eV
E_zero at A: 5.3859 eV
E_zero at B: 3.5834 eV
Vertical level v_B: 3.2697 eV
Relaxed level eps_B: 3.4352 eV
Thermodynamic level eps: 3.7351 eV
Relaxed level eps_A: 5.3266 eV
Vertical level v_A: 5.5376 eV
Midpoint of vertical levels: 4.4037 eV
Work released after capture: 1.8026 eV
Work released after emission: 0.4653 eV
Same-ground case: eps_A: 4.4693 eV
Same-ground case: eps_B: 4.5692 eV
Same-ground case: cross difference: 4.8692 eV
Random surface pairs: 300, ground region changed: 146
Lowest fractional position in bracket: 0.139
Highest fractional position in bracket: 1.000
Classical level at T: 3.7421 eV
Classical eps_B at T: 3.4447 eV
Classical eps_A at T: 5.3216 eV
Weight w_B of + state at T: 1.79e-04
Quantum level at 0 K: 3.7395 eV
Mean gap in 0 state, 0 K: 3.2748 eV
Mean gap in + state, 0 K: 5.5356 eV
Quantum level at T: 3.7430 eV
Zero-point shift of level: 4.44 meV
Classical thermal shift: 7.02 meV
Spin degeneracy shift kT ln 2: 23.9 meV
Oxide field: 5.0 MV/cm
Rigid field shift at 1 nm depth: 0.50 eV
Level, field along +x: 3.6943 eV
Level, field along -x: 3.7761 eV
Barrier, + state, B to A: 0.655 eV
Barrier, 0 state, A to B: 0.327 eV
Hopping time, + state, B to A: 2.0e-05 s
Hopping time, 0 state, A to B: 1.5e-09 s
Thermal exponent, + state: 19.0
Tunnelling exponent, + state: 166.6
Thermal exponent, 0 state: 9.5
Tunnelling exponent, 0 state: 75.2
Supercell edge: 1.5 nm
Static relative permittivity, rough: 3.9
Electronic relative permittivity, rough: 2.1
Cubic image constant: 2.8373
Image energy, full screening: 0.349 eV
Image energy, electronic screening: 0.649 eV
```
